# Reducing the Breit operator to the Breit–Pauli two-electron terms: verification in Python

```python
"""Reduction of the Breit operator to Breit-Pauli form, tested numerically.

Result under test (atomic units, r = r1 - r2, p = -i grad, s = sigma/2):
  Gaunt  -alpha1.alpha2/r  and
  gauge  [alpha1.alpha2/r - (alpha1.r)(alpha2.r)/r^3]/2
reduce, between positive-energy states and to order 1/c^2, to
  orbit-orbit       -(1/2c^2) [p1.p2/r + r.(r.p1)p2/r^3]
  spin-other-orbit   (1/c^2) [s1.(r x p2) - s2.(r x p1)]/r^3
  spin-spin          (1/c^2) [s1.s2/r^3 - 3 (s1.r)(s2.r)/r^5]
  contact           -(8 pi/3c^2) s1.s2 delta(r)
The gauge part gives only a spin-free term.

Wave functions are polynomials times exp(-a(r1^2 + r2^2)), a = 1/(2 d^2).
The quadrature in r and in the centre R = (r1 + r2)/2 is exact for them.
"""
import numpy as np
from scipy import constants
from scipy.special import roots_genlaguerre

c = 1.0 / constants.fine_structure
hartree_ev = constants.value("Hartree energy in eV")
bohr_angstrom = constants.value("Bohr radius") * 1e10
ev_to_wavenumber = constants.e / (constants.h * constants.c) / 100.0

length_angstrom = 0.5
d = length_angstrom / bohr_angstrom
a = 1.0 / (2.0 * d**2)

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
spin = sigma / 2
alpha = np.array([np.kron(sigma[0], m) for m in sigma])
beta = np.diag([1.0, 1.0, -1.0, -1.0])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[j, i, k] = 1.0, -1.0


def make_grid(power):
    """Points (r, R) and volume weights including exp(-2a(r1^2+r2^2)).

    power is the Laguerre exponent: 0 for kernels with odd powers of 1/r,
    1/2 for the plain overlap.
    """
    u, wu = np.polynomial.hermite.hermgauss(4)
    centre = np.array(np.meshgrid(u, u, u, indexing="ij")).reshape(3, -1)
    centre = centre / (2 * np.sqrt(a))
    w_centre = np.einsum("i,j,k->ijk", wu, wu, wu).ravel()
    w_centre = w_centre / (2 * np.sqrt(a))**3
    t, wt = roots_genlaguerre(4, power)
    z, wz = np.polynomial.legendre.leggauss(6)
    phi = 2 * np.pi * np.arange(12) / 12
    tt, zz, ff = [m.ravel() for m in np.meshgrid(t, z, phi, indexing="ij")]
    rho = np.sqrt(1 - zz**2)
    rel = np.sqrt(tt / a) * np.array([rho * np.cos(ff), rho * np.sin(ff), zz])
    w_radial = wt * t**(0.5 - power) / (2 * a**1.5)
    w_rel = np.einsum("i,j,k->ijk", w_radial, wz,
                      np.full(12, 2 * np.pi / 12)).ravel()
    n_centre, n_rel = centre.shape[1], rel.shape[1]
    big_r = np.repeat(centre, n_rel, axis=1)
    small_r = np.tile(rel, (1, n_centre))
    points = np.concatenate([big_r + small_r / 2, big_r - small_r / 2])
    return points, small_r, np.kron(w_centre, w_rel), centre, w_centre


points, rvec, weight, centre, w_centre = make_grid(0.0)
norm_points, _, norm_weight, _, _ = make_grid(0.5)
coalescence = np.concatenate([centre, centre])
dist = np.sqrt(np.sum(rvec**2, axis=0))
unit = rvec / dist
delta_ij = np.eye(3)[:, :, None]
rr = unit[:, None] * unit[None, :]
gaunt_kernel = -delta_ij / dist
gauge_kernel = 0.5 * (delta_ij - rr) / dist


def polynomial(state, x):
    const, lin, quad = state
    return (const[:, None] + lin @ x
            + np.einsum("sij,in,jn->sn", quad, x, x))


def prepare(state):
    """Values, momenta and mixed momenta p1i p2j (common Gaussian removed)."""
    _, lin, quad = state
    x = points
    value = polynomial(state, x)
    slope = lin[:, :, None] + 2 * np.einsum("sij,jn->sin", quad, x)
    grad = slope - 2 * a * x[None] * value[:, None]
    x1, x2 = x[None, :3, None], x[None, None, 3:]
    mixed = (2 * quad[:, :3, 3:, None]
             - 2 * a * (x1 * slope[:, None, 3:] + slope[:, :3, None] * x2)
             + 4 * a**2 * x1 * x2 * value[:, None, None])
    n = x.shape[1]
    f = value.reshape(2, 2, n)
    p = -1j * np.moveaxis(grad, 0, 1).reshape(6, 2, 2, n)
    pp = -np.moveaxis(mixed, 0, 2).reshape(3, 3, 2, 2, n)
    f0 = polynomial(state, coalescence).reshape(2, 2, -1)
    return f, p, pp, f0


def four_component(data):
    """Two-electron Dirac function with small component sigma.p/(2c)."""
    f, p, pp, _ = data
    psi = np.zeros((4, 4, f.shape[-1]), dtype=complex)
    psi[:2, :2] = f
    psi[2:, :2] = np.einsum("iac,icbn->abn", sigma, p[:3]) / (2 * c)
    psi[:2, 2:] = np.einsum("jbd,jadn->abn", sigma, p[3:]) / (2 * c)
    psi[2:, 2:] = np.einsum("iac,jbd,ijcdn->abn", sigma, sigma, pp) / (4 * c**2)
    return psi


def dirac_element(bra, ket, kernel):
    left, right = four_component(bra).conj(), four_component(ket)
    total = 0.0
    for i in range(3):
        for j in range(3):
            if np.any(kernel[i, j]):
                moved = np.einsum("ac,bd,cdn->abn", alpha[i], alpha[j], right)
                total += np.sum(left * moved * kernel[i, j] * weight)
    return total


def pauli_elements(bra, ket):
    """Matrix elements of the reduced operators."""
    fb, pb, _, fb0 = bra
    fk, pk, ppk, fk0 = ket
    delta = np.sum(fb0.conj() * fk0 * w_centre)
    overlap12 = np.einsum("iabn,jabn->ijn", pb[:3].conj(), pk[3:])
    overlap21 = np.einsum("jabn,iabn->ijn", pb[3:].conj(), pk[:3])
    both = overlap12 + overlap21
    ordered_gaunt = -np.sum(both * delta_ij / dist * weight) / (2 * c**2)
    ordered_gauge = np.sum(both * (delta_ij - rr) / dist * weight) / (4 * c**2)
    free_contact = np.pi * delta / c**2
    density = np.einsum("abn,ijabn->ijn", fb.conj(), ppk)
    orbit = -np.sum(density * (delta_ij + rr) / dist * weight) / (2 * c**2)
    turn2 = np.einsum("ijk,jn,kabn->iabn", levi, rvec, pk[3:])
    turn1 = np.einsum("ijk,jn,kabn->iabn", levi, rvec, pk[:3])
    acted = (np.einsum("iac,icbn->abn", spin, turn2)
             - np.einsum("ibd,iadn->abn", spin, turn1))
    soo = np.sum(fb.conj() * acted / dist**3 * weight) / c**2
    pair = np.einsum("iac,jbd,cdn->ijabn", spin, spin, fk)
    pair_density = np.einsum("abn,ijabn->ijn", fb.conj(), pair)
    ss = np.sum(pair_density * (delta_ij - 3 * rr) / dist**3 * weight) / c**2
    s1s2 = np.einsum("iac,ibd,cdn->abn", spin, spin, fk0)
    contact = -8 * np.pi / (3 * c**2) * np.sum(fb0.conj() * s1s2 * w_centre)
    return {"oo_gaunt": ordered_gaunt + free_contact,
            "oo_gauge": ordered_gauge - free_contact,
            "ordered_gaunt": ordered_gaunt, "free_contact": free_contact,
            "oo": orbit, "soo": soo, "ss": ss, "contact": contact}


# Random complex, spin-dependent bra and ket: original kernels against
# reduced operators, Gaunt and gauge parts separately.
rng = np.random.default_rng(7)


def random_state():
    def draw(*shape):
        return rng.normal(size=shape) + 1j * rng.normal(size=shape)
    quad = draw(4, 6, 6)
    return draw(4), draw(4, 6), (quad + quad.transpose(0, 2, 1)) / 2


worst = 0.0
for _ in range(3):
    bra, ket = prepare(random_state()), prepare(random_state())
    e = pauli_elements(bra, ket)
    scale = max(abs(v) for v in e.values())
    gaunt_sum = e["oo_gaunt"] + e["soo"] + e["ss"] + e["contact"]
    errors = [abs(dirac_element(bra, ket, gaunt_kernel) - gaunt_sum),
              abs(dirac_element(bra, ket, gauge_kernel) - e["oo_gauge"]),
              abs(e["oo_gaunt"] + e["oo_gauge"] - e["oo"])]
    worst = max(worst, max(errors) / scale)
    # every term is large enough for its absence to be noticed
    assert min(abs(v) for v in e.values()) > 1e-6 * scale
assert worst < 1e-10

# Normalized free Dirac spinors: the relative error must fall as 1/c^2.
p1 = np.array([0.7, -0.4, 0.9])
p2 = np.array([-0.3, 0.8, 0.5])
q = np.array([0.6, 0.5, -0.7])


def free_spinor(p, light):
    energy = np.sqrt(light**4 + light**2 * (p @ p))
    lower = light * np.einsum("i,iab->ab", p, sigma) / (energy + light**2)
    return np.sqrt((energy + light**2) / (2 * energy)) * np.vstack(
        [np.eye(2), lower])


def free_error(light):
    q2 = q @ q
    transverse = 4 * np.pi / q2 * (np.eye(3) - np.outer(q, q) / q2)
    out1, in1 = free_spinor(p1 + q, light), free_spinor(p1, light)
    out2, in2 = free_spinor(p2 - q, light), free_spinor(p2, light)
    full = np.zeros((4, 4), dtype=complex)
    for i in range(3):
        for j in range(3):
            full -= transverse[i, j] * np.kron(
                out1.conj().T @ alpha[i] @ in1, out2.conj().T @ alpha[j] @ in2)
    one = np.eye(2)
    sig1 = np.array([np.kron(m, one) for m in sigma])
    sig2 = np.array([np.kron(one, m) for m in sigma])
    reduced = -(p1 @ transverse @ p2) * np.eye(4) / light**2
    reduced = reduced - 2j * np.pi / (q2 * light**2) * (
        np.einsum("i,iab->ab", np.cross(q, p2), sig1)
        - np.einsum("i,iab->ab", np.cross(q, p1), sig2))
    curl1 = np.einsum("ijk,jab,k->iab", levi, sig1, q)
    curl2 = np.einsum("ijk,jab,k->iab", levi, sig2, q)
    reduced = reduced - np.pi / (q2 * light**2) * sum(
        curl1[i] @ curl2[i] for i in range(3))
    return np.linalg.norm(full - reduced) / np.linalg.norm(full)


error_c, error_2c = free_error(c), free_error(2 * c)
assert error_c < 1e-3
assert abs(error_c / error_2c - 4) < 0.05

# Unprojected Breit operator for two electrons at rest, 1 angstrom apart:
# coupling to negative-energy pairs shifts the levels at order 1/c^2.
separation = 1.0 / bohr_angstrom
breit = -(sum(np.kron(m, m) for m in alpha)
          + np.kron(alpha[2], alpha[2])) / (2 * separation)
rest = c**2 * (np.kron(beta, np.eye(4)) + np.kron(np.eye(4), beta))
pair_shift = np.linalg.eigvalsh(rest + breit)[-4:] - 2 * c**2
coupling = -(sum(np.kron(m, m) for m in sigma)
             + np.kron(sigma[2], sigma[2])) / (2 * separation)
pair_formula = np.sort(np.linalg.eigvalsh(coupling)**2) / (4 * c**2)
assert np.allclose(pair_shift, pair_formula, rtol=0, atol=1e-9)

# Worked example: singlet s^2 and triplet sp levels in Gaussian orbitals.
root2 = np.sqrt(2)
triplet = np.array([[-1, 0, 0, 1], [1j, 0, 0, 1j], [0, 1, 1, 0]]) / root2
no_quad = np.zeros((4, 6, 6), dtype=complex)


def triplet_state(coefficients):
    vectors = (np.array(coefficients) @ triplet).T
    return (np.zeros(4, dtype=complex),
            np.concatenate([vectors, -vectors], axis=1), no_quad)


states = {
    "singlet": (np.array([0, 1, -1, 0], dtype=complex) / root2,
                np.zeros((4, 6), dtype=complex), no_quad),
    "triplet J=0": triplet_state([[1, 0, 0], [0, 1, 0], [0, 0, 1]]),
    "triplet J=1": triplet_state([[0, 1, 0], [-1, 0, 0], [0, 0, 0]]),
    "triplet J=2": triplet_state([[0, 1, 0], [1, 0, 0], [0, 0, 0]]),
}
# closed forms in units of A: orbit-orbit, spin-other-orbit, spin-spin, contact
closed = {"singlet": (0, 0, 0, 1.5), "triplet J=0": (1, 2, 1, 0),
          "triplet J=1": (1, 1, -0.5, 0), "triplet J=2": (1, -1, 0.1, 0)}
inverse_cube = 4 * a**1.5 / (3 * np.sqrt(np.pi))
unit_a = inverse_cube / c**2
results = {}
for name, state in states.items():
    data = prepare(state)
    norm = np.sum(abs(polynomial(state, norm_points))**2 * norm_weight)
    e = {key: v / norm for key, v in pauli_elements(data, data).items()}
    e["dirac_gaunt"] = dirac_element(data, data, gaunt_kernel) / norm
    e["dirac_gauge"] = dirac_element(data, data, gauge_kernel) / norm
    assert max(abs(v.imag) for v in e.values()) < 1e-10 * unit_a
    e = {key: v.real for key, v in e.items()}
    terms = np.array([e["oo"], e["soo"], e["ss"], e["contact"]])
    assert np.allclose(terms, np.array(closed[name]) * unit_a,
                       rtol=0, atol=1e-9 * unit_a)
    e["total"] = terms.sum()
    assert abs(e["dirac_gaunt"] + e["dirac_gauge"] - e["total"]) < 1e-9 * unit_a
    assert abs(e["dirac_gauge"] - e["oo_gauge"]) < 1e-9 * unit_a
    if name == "singlet":
        assert max(abs(e["oo_gaunt"]), abs(e["oo_gauge"])) < 1e-9 * unit_a
        density_zero = np.sum(abs(data[3])**2 * w_centre) / norm
        assert abs(density_zero / (a / np.pi)**1.5 - 1) < 1e-10
    else:
        cube = np.sum(abs(data[0])**2 / dist**3 * weight) / norm
        assert abs(cube / inverse_cube - 1) < 1e-10
    results[name] = e


def ev(energy):
    """Energy in eV as text; rounding noise around zero is shown as zero."""
    value = energy * hartree_ev
    return f"{0.0 if abs(value) < 1e-12 else value:.5e} eV"


print(f"speed of light: {c:.6f} atomic units")
print(f"orbital length d: {length_angstrom:.3f} angstrom")
factor = hartree_ev * bohr_angstrom**3 / c**2
print(f"energy factor 1/c^2: {factor:.5e} eV angstrom^3")
print(f"singlet <delta(r)>: {density_zero / bohr_angstrom**3:.5f} angstrom^-3")
print(f"triplet <r^-3>: {cube / bohr_angstrom**3:.5f} angstrom^-3")
print(f"energy unit A = <r^-3>/c^2: {ev(unit_a)}")
for name, e in results.items():
    print(f"{name}: orbit-orbit from Gaunt {ev(e['oo_gaunt'])}")
    print(f"{name}: orbit-orbit from gauge {ev(e['oo_gauge'])}")
    print(f"{name}: orbit-orbit sum {ev(e['oo'])}")
    print(f"{name}: spin-other-orbit {ev(e['soo'])}")
    print(f"{name}: spin-spin {ev(e['ss'])}")
    print(f"{name}: contact {ev(e['contact'])}")
    print(f"{name}: reduced total {ev(e['total'])}")
    four_total = e["dirac_gaunt"] + e["dirac_gauge"]
    print(f"{name}: four-component total {ev(four_total)}")
single = results["singlet"]
print(f"singlet, ordered Gaunt momentum term: {ev(single['ordered_gaunt'])}")
print(f"singlet, spin-free Gaunt contact: {ev(single['free_contact'])}")
gap = results["triplet J=0"]["total"] - results["triplet J=2"]["total"]
print(f"interval J=0 minus J=2: {ev(gap)}")
print(f"same interval: {gap * hartree_ev * ev_to_wavenumber:.4f} cm^-1")
print(f"largest relative mismatch, random states: {worst:.1e}")
print(f"free-spinor relative error at c: {error_c:.3e}")
print(f"free-spinor relative error at 2c: {error_2c:.3e}")
print(f"ratio of these errors: {error_c / error_2c:.4f}")
print(f"spurious singlet pair shift at 1 angstrom: "
      f"{pair_shift[-1] * hartree_ev:.3e} eV")
print("all assertions hold")
```

Output:

```
speed of light: 137.035999 atomic units
orbital length d: 0.500 angstrom
energy factor 1/c^2: 2.14726e-04 eV angstrom^3
singlet <delta(r)>: 0.50795 angstrom^-3
triplet <r^-3>: 2.12769 angstrom^-3
energy unit A = <r^-3>/c^2: 4.56871e-04 eV
singlet: orbit-orbit from Gaunt 0.00000e+00 eV
singlet: orbit-orbit from gauge 0.00000e+00 eV
singlet: orbit-orbit sum 0.00000e+00 eV
singlet: spin-other-orbit 0.00000e+00 eV
singlet: spin-spin 0.00000e+00 eV
singlet: contact 6.85306e-04 eV
singlet: reduced total 6.85306e-04 eV
singlet: four-component total 6.85306e-04 eV
triplet J=0: orbit-orbit from Gaunt 6.85306e-04 eV
triplet J=0: orbit-orbit from gauge -2.28435e-04 eV
triplet J=0: orbit-orbit sum 4.56871e-04 eV
triplet J=0: spin-other-orbit 9.13742e-04 eV
triplet J=0: spin-spin 4.56871e-04 eV
triplet J=0: contact 0.00000e+00 eV
triplet J=0: reduced total 1.82748e-03 eV
triplet J=0: four-component total 1.82748e-03 eV
triplet J=1: orbit-orbit from Gaunt 6.85306e-04 eV
triplet J=1: orbit-orbit from gauge -2.28435e-04 eV
triplet J=1: orbit-orbit sum 4.56871e-04 eV
triplet J=1: spin-other-orbit 4.56871e-04 eV
triplet J=1: spin-spin -2.28435e-04 eV
triplet J=1: contact 0.00000e+00 eV
triplet J=1: reduced total 6.85306e-04 eV
triplet J=1: four-component total 6.85306e-04 eV
triplet J=2: orbit-orbit from Gaunt 6.85306e-04 eV
triplet J=2: orbit-orbit from gauge -2.28435e-04 eV
triplet J=2: orbit-orbit sum 4.56871e-04 eV
triplet J=2: spin-other-orbit -4.56871e-04 eV
triplet J=2: spin-spin 4.56871e-05 eV
triplet J=2: contact 0.00000e+00 eV
triplet J=2: reduced total 4.56871e-05 eV
triplet J=2: four-component total 4.56871e-05 eV
singlet, ordered Gaunt momentum term: -3.42653e-04 eV
singlet, spin-free Gaunt contact: 3.42653e-04 eV
interval J=0 minus J=2: 1.78180e-03 eV
same interval: 14.3712 cm^-1
largest relative mismatch, random states: 2.0e-15
free-spinor relative error at c: 9.527e-05
free-spinor relative error at 2c: 2.382e-05
ratio of these errors: 4.0000
spurious singlet pair shift at 1 angstrom: 4.058e-04 eV
all assertions hold
```
